# Stepwise Stripe Periods near a Ferroelectric Transition: The Wall-Insertion Barrier: verification in Python

```python
"""
Result under test: the energy barrier for adding or removing one period (one
pair of walls) far from the ends of a long ferroelectric stripe pattern just
below its transition is
    B = (4/9) b d sqrt(g) r^(3/2) / beta * Phi(Q),     Q = |q| xi,
    Phi = (4 sqrt2/3) sqrt(1-3Q^2) - 4Q(1-Q^2) arctan( sqrt((1-3Q^2)/(2Q^2)) ).
Symbols: d film thickness, b fin width, L fin length, g gradient coefficient,
beta quartic coefficient, r distance below the stripe transition (as an inverse
susceptibility), k0 preferred wavenumber, q = 2 pi N/L - k0, xi = 2 sqrt(g/r).
The full-field checks use lengths in 1/k0 and eps = r/(g k0^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh, eigh, solve
from scipy.optimize import brentq, minimize_scalar

eps0, kB, qe = const.epsilon_0, const.k, const.e
nm = 1e-9


# ---------- envelope theory (lengths in xi) ----------
def excess_phase(Q):
    return 2 * np.arctan2(np.sqrt(max(1 - 3 * Q * Q, 0.0)), np.sqrt(2) * Q)


def phi(Q):
    D = max(1 - 3 * Q * Q, 0.0)
    return (4 * np.sqrt(2) / 3 * np.sqrt(D)
            - 2 * Q * (1 - Q * Q) * excess_phase(Q))


def phi_finite(Q, length):
    """Barrier at fixed total phase on a finite length; needs Q*length > pi."""
    if Q >= 1 / np.sqrt(3):
        return 0.0
    Qb = brentq(lambda s: s * length + excess_phase(s) - Q * length, 0.0, Q)
    density = lambda s: -0.5 * (1 - s * s) ** 2
    return (phi(Qb) + 2 * Qb * (1 - Qb**2) * excess_phase(Qb)
            + length * (density(Qb) - density(Q)))


# Check of the closed form against the energy integral of the saddle profile.
for Q in (0.05, 0.2, 0.35, 0.5):
    D = 1 - 3 * Q * Q
    kap, j = np.sqrt(D / 2), Q * (1 - Q * Q)

    def dens(X):
        t = np.tanh(kap * X)
        u = 2 * Q * Q + D * t * t
        du = 2 * D * t * (1 - t * t) * kap
        return du**2 / (4 * u) + j * j / u - u + u * u / 2 + 0.5 * (1 - Q * Q)**2

    def slope(X):
        return j / (2 * Q * Q + D * np.tanh(kap * X)**2) - Q

    end = 18 / kap
    energy_int = 2 * quad(dens, 0, end, limit=300, points=[0.2, 1, 4])[0]
    phase_int = 2 * quad(slope, 0, end, limit=300, points=[0.2, 1, 4])[0]
    assert abs(energy_int - 2 * j * phase_int - phi(Q)) < 1e-6


# ---------- full real field along x, no envelope approximation ----------
# (only the lowest harmonic across the thickness is kept)
class Ring:
    """Field of given parity on a periodic length holding a set of periods."""

    def __init__(self, length, periods, odd=False, pts=12):
        self.length, self.periods, self.odd = length, periods, odd
        self.n = pts * periods
        frac = np.arange(self.n) / self.n
        self.x = length * ((frac + 0.5) % 1 - 0.5)
        modes = np.arange(1, self.n // 2)
        wave = np.sin if odd else np.cos
        self.C = np.sqrt(2 / self.n) * wave(2 * np.pi * np.outer(frac, modes))
        k = 2 * np.pi * modes / length
        self.cost = k**2 + 1 / k**2 - 2

    def grad(self, a, eps):
        u = self.C @ a
        return 0.5 * (self.cost - eps) * a + 0.375 * (self.C.T @ u**3)

    def hess(self, a, eps):
        u = self.C @ a
        return (np.diag(0.5 * (self.cost - eps))
                + 1.125 * (self.C.T * u**2) @ self.C)

    def energy(self, a, eps):
        u = self.C @ a
        return self.length / self.n * (np.sum((self.cost - eps) * a * a) / 4
                                       + 3 / 32 * np.sum(u**4))

    def newton(self, a, eps):
        for _ in range(80):
            gr = self.grad(a, eps)
            size = np.linalg.norm(gr)
            if size < 1e-11:
                break
            step, t = solve(self.hess(a, eps), gr), 1.0
            while (t > 1e-3
                   and np.linalg.norm(self.grad(a - t * step, eps)) > size):
                t /= 2
            a = a - t * step
        assert np.linalg.norm(self.grad(a, eps)) < 1e-8
        return a

    def uniform(self, eps):
        a = np.zeros(len(self.cost))
        m = self.periods - 1
        a[m] = np.sqrt(16 * (eps - self.cost[m]) / 9 * self.n / 2)
        return self.newton(a, eps)

    def saddle_guess(self, eps):
        xi = 2 / np.sqrt(eps)
        q = 2 * np.pi * self.periods / self.length - 1
        Q, span = abs(q) * xi, self.length / xi
        Qb = brentq(lambda s: s * span + excess_phase(s) - Q * span, 0.0, Q)
        D = 1 - 3 * Qb**2
        X = self.x / xi
        t = np.tanh(np.sqrt(D / 2) * X)
        R = np.sqrt(2 * Qb**2 + D * t * t)
        shift = Qb * X + np.arctan(np.sqrt(D / 2) / Qb * t)
        wave = np.sin if self.odd else np.cos
        u = np.sqrt(16 * eps / 9) * R * wave(self.x + np.sign(q) * shift)
        return self.C.T @ u

    def barrier(self, a, eps):
        diff = self.energy(a, eps) - self.energy(self.uniform(eps), eps)
        return diff / (4 / 9 * eps**1.5)


def ring_for(Q, sign, eps, span=20):
    xi = 2 / np.sqrt(eps)
    k = 1 + sign * Q / xi
    periods = int(round(k * span * xi / (2 * np.pi)))
    return Ring(2 * np.pi * periods / k, periods), xi


# Barrier of the full functional, extrapolated to the transition (eps -> 0).
limit_ratio = {}
for sign in (-1, 1):
    ratios = []
    for root in (0.04, 0.08, 0.16):
        eps = root**2
        ring, xi = ring_for(0.25, sign, eps)
        a = ring.newton(ring.saddle_guess(eps), eps)
        assert np.sum(eigvalsh(ring.hess(a, eps)) < 0) == 1
        ratios.append(ring.barrier(a, eps) / phi_finite(0.25, ring.length / xi))
    limit_ratio[sign] = 8 / 3 * ratios[0] - 2 * ratios[1] + ratios[2] / 3
    assert abs(limit_ratio[sign] - 1) < 0.015

# Descent from the saddle must lead to N periods one way and N+-1 the other.
for sign in (-1, 1):
    eps = 0.0256
    ring, xi = ring_for(0.25, sign, eps)
    top = ring.newton(ring.saddle_guess(eps), eps)
    vec = eigh(ring.hess(top, eps), subset_by_index=[0, 0])[1][:, 0]
    vec *= 0.2 * np.sqrt(16 * eps / 9) / np.max(np.abs(ring.C @ vec))
    dt, found = 0.4 / eps, set()
    for direction in (-1, 1):
        a = top + direction * vec
        for _ in range(1500):
            drive = 0.5 * eps * a - 0.375 * (ring.C.T @ (ring.C @ a)**3)
            a = (a + dt * drive) / (1 + 0.5 * dt * ring.cost)
        assert ring.energy(a, eps) < ring.energy(top, eps)
        u = ring.C @ a
        found.add(int(np.sum(u * np.roll(u, 1) < 0)) // 2)
    assert found == {ring.periods, ring.periods - sign}

# Loss of stability of stretched uniform stripes is bracketed around 1/sqrt3.
lowest = []
for Q in (0.50, 0.66):
    ring, xi = ring_for(Q, -1, 0.01)
    lowest.append(eigvalsh(ring.hess(ring.uniform(0.01), 0.01))[0])
assert lowest[0] > 0 > lowest[1]

# ---------- worked example: rough values for strained PbTiO3 ----------
alpha, T0, beta = 7.6e5, 900.0, 2.0e8
g, eps_x, eps_b = 2.5e-10, 100.0, 7.0
eps_top, eps_bottom, sextic = 1.0, 20.0, 2.6e8
b, L, d_ref, theta_ref = 6 * nm, 1000 * nm, 50 * nm, 12.0
attempt, wait = 1e12, 100.0
threshold = np.log(attempt * wait)


def k0(d):
    return (np.pi**2 / (g * eps0 * eps_x * d * d))**0.25


def drop(d):
    return 2 * g * k0(d)**2 / alpha


def state(d, theta):
    r = alpha * theta
    xi = 2 * np.sqrt(g / r)
    unit = 4 / 9 * b * d * np.sqrt(g) * r**1.5 / beta
    return r, xi, unit, kB * (T0 - drop(d) - theta)


# Depolarization from a discretized Poisson problem for a laterally extended
# film, including the space above and below; the fin's side faces are left out.
def depolarization(k, d, n=300):
    h = d / n
    G = (np.eye(n, n + 1, 1) - np.eye(n, n + 1)) / h
    w = np.full(n + 1, h)
    w[[0, -1]] = h / 2
    K = eps0 * (eps_b * h * G.T @ G + np.diag(eps_x * k * k * w))
    K[0, 0] += eps0 * eps_bottom * k
    K[-1, -1] += eps0 * eps_top * k
    M = h * G @ solve(K, G.T)
    return eigvalsh((M + M.T) / 2, subset_by_index=[0, 0])[0]


kr = k0(d_ref)
best = minimize_scalar(lambda s: (g * (s * kr)**2
                                  + depolarization(s * kr, d_ref)) / alpha,
                       bounds=(0.6, 1.4), method="bounded",
                       options={"xatol": 1e-4})
assert abs(best.x - 1) < 0.05 and abs(best.fun / drop(d_ref) - 1) < 0.05


def sweep(path, N, limit):
    """Follow N along (d, theta) points; jump only downhill over low barriers."""
    jumps = []
    for d, theta in path:
        r, xi, unit, kT = state(d, theta)
        while True:
            q = 2 * np.pi * N / L - k0(d)
            if abs(q) * L <= np.pi * (1 + 1e-9):
                break
            if unit * phi_finite(abs(q) * xi, L / xi) / kT >= limit:
                break
            new = N + (1 if q < 0 else -1)
            jumps.append((N, new, d, theta))
            N = new
    return N, jumps


thin = [(x * nm, theta_ref) for x in np.arange(50, 39.995, -0.01)]
thick = thin[::-1]
N_start = int(round(k0(d_ref) * L / (2 * np.pi)))
N_thin, ins = sweep(thin, N_start, threshold)
N_back, rem = sweep(thick, N_thin, threshold)
ins_at = {(i, f): d for i, f, d, _ in ins}
rem_at = {(f, i): d for i, f, d, _ in rem}
common = sorted(set(ins_at) & set(rem_at))
assert common

# Control: with the barrier ignored the loop must close.
N_c, ins_c = sweep(thin, N_start, np.inf)
_, rem_c = sweep(thick, N_c, np.inf)
free_in = {(i, f): d for i, f, d, _ in ins_c}
free_out = {(f, i): d for i, f, d, _ in rem_c}
free_width = max(abs(free_in[p] - free_out[p]) for p in free_in if p in free_out)
assert free_width < 0.021 * nm
assert min(rem_at[p] - ins_at[p] for p in common) > 10 * free_width

# Heating and recooling of a pattern that is three periods short.
heat = [(d_ref, t) for t in np.arange(18, 2.995, -0.01)]
N_hot, hot = sweep(heat, N_start - 3, threshold)
N_cold, cold = sweep(heat[::-1], N_hot, threshold)


# Width up to which no pattern can vary across the fin (a sufficient condition).
def width_limit(d, theta):
    e = alpha * theta / (g * k0(d)**2)
    return 2 * np.pi / (k0(d) * (np.sqrt(e) + np.sqrt(e + 4)))


b_max = min(width_limit(50 * nm, 18), width_limit(40 * nm, 12),
            width_limit(50 * nm, 12))
assert b < b_max

# Full functional at the conditions of the first insertion.
N1, _, d1, th1 = ins[0]
r1, xi1, unit1, kT1 = state(d1, th1)
eps1 = r1 / (g * k0(d1)**2)
q1 = abs(2 * np.pi * N1 / L - k0(d1))
env1 = phi_finite(q1 * xi1, L / xi1)
full = []
for odd in (False, True):
    ring = Ring(L * k0(d1), N1, odd=odd)
    ladder = np.geomspace(0.05, eps1, 14)
    a = ring.newton(ring.saddle_guess(ladder[0]), ladder[0])
    for old, new in zip(ladder[:-1], ladder[1:]):
        a = ring.newton(a * np.sqrt(new / old), new)
    full.append(ring.barrier(a, eps1))
assert min(full) > 0.2 * env1

r, xi, unit, kT = state(d_ref, theta_ref)
amp2 = 16 * r / (9 * beta)
eps_ref = r / (g * kr**2)
six_ratio = sextic * (5 / 6)**2 * amp2 / (beta / 4)
n_screen = eps0 * eps_x * kT * kr**2 / qe**2

print(f"inputs: alpha {alpha:.2e} J m/(C2 K), T0 {T0:.0f} K, beta {beta:.1e} J m5/C4")
print(f"inputs: g {g:.1e} J m3/C2, eps_x {eps_x:.0f}, background eps_z {eps_b:.0f}")
print(f"inputs: eps above {eps_top:.0f}, below {eps_bottom:.0f}; "
      f"sextic {sextic:.1e} J m9/C6")
print(f"fin: d {d_ref/nm:.0f} nm, b {b/nm:.0f} nm, L {L/nm:.0f} nm; "
      f"{theta_ref:.0f} K below transition")
print(f"attempt rate {attempt:.0e} 1/s, wait {wait:.0f} s, "
      f"ln(rate*wait) {threshold:.1f}")
print(f"k0 {kr*nm:.4f} 1/nm, preferred period {2*np.pi/kr/nm:.2f} nm")
print(f"preferred count k0 L/2pi {kr*L/2/np.pi:.2f} at 50 nm, "
      f"{k0(40*nm)*L/2/np.pi:.2f} at 40 nm")
print(f"transition lies below T0 by {drop(d_ref):.1f} K; T {kT/kB:.0f} K, "
      f"kT {kT/qe:.4f} eV")
print(f"r {r:.3e} J m/C2, eps {eps_ref:.3f}, xi {xi/nm:.2f} nm")
print(f"peak polarization {np.sqrt(amp2)*100:.1f} uC/cm2")
print(f"barrier unit {unit/qe:.3f} eV; barrier at Q=0 {unit*phi(0)/qe:.2f} eV "
      f"= {unit*phi(0)/kT:.1f} kT")
for Q in (0.0, 0.1, 0.2, 0.3, 0.4, 0.5):
    print(f"Q {Q:.1f}: Phi {phi(Q):.4f}, barrier {unit*phi(Q)/qe:.3f} eV "
          f"= {unit*phi(Q)/kT:.1f} kT")
print(f"stability limit |q|/k0 {1/np.sqrt(3)/xi/kr*100:.1f} %, "
      f"equal-energy |q|/k0 {np.pi/L/kr*100:.2f} %")
print(f"thickness loop counts: start {N_start}, at 40 nm {N_thin}, "
      f"back at 50 nm {N_back}")
print("insertions N->N+1 at nm:",
      ", ".join(f"{i}:{d/nm:.2f}" for i, f, d, _ in ins))
print("removals N->N-1 at nm:",
      ", ".join(f"{i}:{d/nm:.2f}" for i, f, d, _ in rem))
for p in common[:3]:
    k_eq = 2 * np.pi * (p[0] + 0.5) / L
    d_eq = np.pi / (np.sqrt(g * eps0 * eps_x) * k_eq**2)
    print(f"{p[0]}<->{p[1]}: in {ins_at[p]/nm:.2f}, equal energy {d_eq/nm:.2f}, "
          f"out {rem_at[p]/nm:.2f} nm")
print(f"loop width without barrier {free_width/nm:.3f} nm (grid 0.01 nm)")
print(f"heating run: start {N_start-3} periods, 18 K below transition")
print("heating jumps N->N+1 at K below transition:",
      ", ".join(f"{i}:{t:.2f}" for i, f, _, t in hot))
print(f"after heating {N_hot}, after recooling {N_cold} periods, "
      f"cooling jumps {len(cold)}")
print(f"first insertion: d {d1/nm:.2f} nm, N {N1}, Q {q1*xi1:.3f}, eps {eps1:.3f}")
print(f"its barrier: infinite length {unit1*phi(q1*xi1)/qe:.3f} eV, "
      f"finite {unit1*env1/qe:.3f} eV = {unit1*env1/kT1:.1f} kT")
print(f"full field: core mid-domain {unit1*full[0]/qe:.3f} eV, "
      f"core on wall {unit1*full[1]/qe:.3f} eV")
print(f"lower full-field / envelope barrier {min(full)/env1:.3f}")
print(f"full/envelope as eps->0: insertion {limit_ratio[-1]:.4f}, "
      f"removal {limit_ratio[1]:.4f}")
print(f"with top and bottom surfaces solved (no side faces): k0 ratio {best.x:.4f}, "
      f"transition drop {best.fun:.1f} K")
print(f"uniform insertion in these runs is ensured for widths below {b_max/nm:.2f} nm")
print(f"third-harmonic admixture about {eps_ref/3/(9+1/9-2)*100:.1f} %")
print(f"sixth-order / fourth-order energy {six_ratio:.2f}")
print(f"carrier density with screening length 1/k0: {n_screen*1e-6:.1e} 1/cm3")
print("success")
```

It prints:

```
inputs: alpha 7.60e+05 J m/(C2 K), T0 900 K, beta 2.0e+08 J m5/C4
inputs: g 2.5e-10 J m3/C2, eps_x 100, background eps_z 7
inputs: eps above 1, below 20; sextic 2.6e+08 J m9/C6
fin: d 50 nm, b 6 nm, L 1000 nm; 12 K below transition
attempt rate 1e+12 1/s, wait 100 s, ln(rate*wait) 32.2
k0 0.3654 1/nm, preferred period 17.19 nm
preferred count k0 L/2pi 58.16 at 50 nm, 65.03 at 40 nm
transition lies below T0 by 87.9 K; T 800 K, kT 0.0690 eV
r 9.120e+06 J m/C2, eps 0.273, xi 10.47 nm
peak polarization 28.5 uC/cm2
barrier unit 1.812 eV; barrier at Q=0 3.42 eV = 49.6 kT
Q 0.0: Phi 1.8856, barrier 3.417 eV = 49.6 kT
Q 0.1: Phi 1.2916, barrier 2.340 eV = 33.9 kT
Q 0.2: Phi 0.7874, barrier 1.427 eV = 20.7 kT
Q 0.3: Phi 0.3991, barrier 0.723 eV = 10.5 kT
Q 0.4: Phi 0.1426, barrier 0.258 eV = 3.7 kT
Q 0.5: Phi 0.0196, barrier 0.035 eV = 0.5 kT
stability limit |q|/k0 15.1 %, equal-energy |q|/k0 0.86 %
thickness loop counts: start 58, at 40 nm 64, back at 50 nm 60
insertions N->N+1 at nm: 58:47.35, 59:45.95, 60:44.61, 61:43.32, 62:42.09, 63:40.91
removals N->N-1 at nm: 64:43.28, 63:44.86, 62:46.53, 61:48.30
60<->61: in 44.61, equal energy 46.21, out 48.30 nm
61<->62: in 43.32, equal energy 44.72, out 46.53 nm
62<->63: in 42.09, equal energy 43.30, out 44.86 nm
loop width without barrier 0.010 nm (grid 0.01 nm)
heating run: start 55 periods, 18 K below transition
heating jumps N->N+1 at K below transition: 55:14.70, 56:12.48, 57:10.54
after heating 58, after recooling 58 periods, cooling jumps 0
first insertion: d 47.35 nm, N 58, Q 0.116, eps 0.259
its barrier: infinite length 2.064 eV, finite 2.205 eV = 32.2 kT
full field: core mid-domain 2.295 eV, core on wall 2.295 eV
lower full-field / envelope barrier 1.041
full/envelope as eps->0: insertion 0.9999, removal 0.9998
with top and bottom surfaces solved (no side faces): k0 ratio 0.9904, transition drop 86.8 K
uniform insertion in these runs is ensured for widths below 6.10 nm
third-harmonic admixture about 1.3 %
sixth-order / fourth-order energy 0.29
carrier density with screening length 1/k0: 5.1e+19 1/cm3
success
```
